# Which bend overtone state of a C3v Si-H bond mixes with the stretch?

**Question**

I am working on an exercise about the Si-H bonds that passivate dangling bonds at a Si/SiO2 interface. The bond sits on a site of C3v symmetry, so the stretch has species $A_1$ and the two bends form a degenerate $E$ pair. I have to decompose the first overtone of the bend into $A_1+E$ and show that only its $A_1$ state can mix with the stretch.

I am stuck in three places. The product $E\times E$ gives me $A_1+A_2+E$, which is four states, but I count only three ways to place two quanta in two modes. I can see that a cubic term such as $q_s(q_x^2+q_y^2)$ picks out one combination, but why can't a higher anharmonic term, or a detour through other levels, bring in the $E$ states? And how large is the allowed mixing for a real bond, where the sites are surely not perfect?

**Answer**

I take "the stretch" to mean its fundamental: one stretch quantum, no bend quanta. States are written $|n_s;n_x,n_y\rangle$, and the label $n_s$ is dropped when only the bend matters. The coordinates are dimensionless, $q=(a+a^\dagger)/\sqrt2$ and $p=i(a^\dagger-a)/\sqrt2$. The $z$ axis is the bond, and one mirror plane contains $x$.

**Why there are three states and not four**

The two-quantum states are made by $a_x^{\dagger2}$, $a_x^\dagger a_y^\dagger$ and $a_y^{\dagger2}$ acting on the ground state. The creation operators commute, so the antisymmetric product $a_x^\dagger a_y^\dagger-a_y^\dagger a_x^\dagger$ is zero. That product is your $A_2$ state. What remains is the symmetric part of $E\times E$.

To find its character, let an operation $R$ have eigenvalues $r_1,r_2$ on the bend pair. On the three products its eigenvalues are $r_1^2,\ r_1r_2,\ r_2^2$, so

$$\chi_2(R)=r_1^2+r_1r_2+r_2^2=\tfrac12\left[(r_1+r_2)^2+(r_1^2+r_2^2)\right]=\tfrac12\left[\chi_E(R)^2+\chi_E(R^2)\right].$$

For $E$ the characters are $2,-1,0$ for the identity, $C_3$ and $\sigma_v$. The square of $C_3$ is again a threefold rotation, and the square of $\sigma_v$ is the identity. Hence

$$\chi_2(1)=\tfrac12(4+2)=3,\qquad \chi_2(C_3)=\tfrac12(1-1)=0,\qquad \chi_2(\sigma_v)=\tfrac12(0+2)=1.$$

The classes contain 1, 2 and 3 operations, six in all. Projecting on each species gives

$$n_{A_1}=\tfrac16(3+0+3)=1,\qquad n_{A_2}=\tfrac16(3+0-3)=0,\qquad n_E=\tfrac16(6+0+0)=1.$$

So the overtone is $A_1+E$.

**The states themselves**

Define $a_\pm^\dagger=(a_x^\dagger\pm i a_y^\dagger)/\sqrt2$. A rotation by $\varphi$ turns $a_x^\dagger$ into $\cos\varphi\,a_x^\dagger+\sin\varphi\,a_y^\dagger$ and $a_y^\dagger$ into $-\sin\varphi\,a_x^\dagger+\cos\varphi\,a_y^\dagger$. Inserting these gives $a_\pm^\dagger\to e^{\mp i\varphi}a_\pm^\dagger$: each quantum carries one unit of angular momentum, $l=\pm1$, about the bond.

One quantum of each kind gives $l=0$. With $a_x^{\dagger2}|0,0\rangle=\sqrt2\,|2,0\rangle$,

$$a_+^\dagger a_-^\dagger|0,0\rangle=\tfrac12(a_x^{\dagger2}+a_y^{\dagger2})|0,0\rangle=\frac{|2,0\rangle+|0,2\rangle}{\sqrt2}\equiv|A_1\rangle .$$

It is unchanged by rotations and by $y\to-y$, as $A_1$ requires. Two quanta of the same kind give $l=\pm2$:

$$|\pm\rangle=\frac{a_\pm^{\dagger2}}{\sqrt2}|0,0\rangle=\frac{1}{\sqrt2}\left(|E_1\rangle\pm i|E_2\rangle\right),\quad |E_1\rangle=\frac{|2,0\rangle-|0,2\rangle}{\sqrt2},\quad |E_2\rangle=|1,1\rangle .$$

Under $C_3$, where $\varphi=2\pi/3$, they acquire the phases $e^{\mp4\pi i/3}=\omega^{\pm1}$ with $\omega=e^{2\pi i/3}$.

**Why no anharmonic term can bring in E**

Let $U$ be the operator of the $C_3$ rotation. The site symmetry says $U^\dagger HU=H$, where $H$ is the complete vibrational Hamiltonian with all its anharmonic terms. The stretch fundamental $|s\rangle$ satisfies $U|s\rangle=|s\rangle$. Therefore

$$\langle s|H|\pm\rangle=\langle s|U^\dagger HU|\pm\rangle=\omega^{\pm1}\langle s|H|\pm\rangle .$$

Since $\omega^{\pm1}\neq1$, the matrix element is zero. No expansion of $H$ was used, so the order of the anharmonic term is irrelevant.

Detours are closed by the same argument. Between any two states with $C_3$ phases $u$ and $v$, the element of $H$ equals itself times $u^*v$, so it vanishes unless $u=v$. Each step of a detour keeps the phase. A path that starts at the stretch, with phase 1, cannot end in $|\pm\rangle$.

The rule does not isolate the $E$ states from everything. The term $c\,(q_x^3-3q_xq_y^2)$ is the real part of $c\,(q_x+iq_y)^3$. A threefold rotation multiplies the cube by $e^{2\pi i}=1$, so C3v allows the term. It couples $|E_1\rangle$ to the bend fundamental $|1,0\rangle$. With $\langle1|q^3|2\rangle=3$, $\langle1|q|2\rangle=1$, $\langle0|q^2|0\rangle=\tfrac12$ and $\langle1|q|0\rangle=\langle0|q^2|2\rangle=1/\sqrt2$,

$$\frac{c}{\sqrt2}\left[\left(3-3\cdot1\cdot\tfrac12\right)-\left(-3\cdot\tfrac1{\sqrt2}\cdot\tfrac1{\sqrt2}\right)\right]=\frac{3c}{\sqrt2}.$$

For $c=2$ meV this is 4.24 meV. Both states have species $E$, so there is no conflict.

**How strongly does the A1 state mix?**

Symmetry permits this coupling but does not give its size. For that, take a simple model: Si is fixed, H has mass $m$, and the bend angles are small. With the radial factor $1/r$ removed from the wavefunction, the angular kinetic energy is $(p_{\theta x}^2+p_{\theta y}^2)/(2mr^2)$. A longer bond has a larger moment of inertia, and this ties the bend to the stretch. Let the angular stiffness also vary, as $r^{-s}$.

Call the stretch and bend quanta $E_s$ and $E_b$, and write $r=r_0(1+\lambda q_s)$ with

$$\lambda=\frac{1}{r_0}\sqrt{\frac{\hbar^2}{mE_s}} .$$

Scaling the angles so that the bend at $r=r_0$ is $\tfrac12E_b(P^2+Q^2)$, with $P^2=p_x^2+p_y^2$ and $Q^2=q_x^2+q_y^2$, gives

$$H=E_s\left(n_s+\tfrac12\right)+\frac{E_b}{2}\left[\frac{P^2}{(1+\lambda q_s)^2}+\frac{Q^2}{(1+\lambda q_s)^s}\right].$$

To first order in $\lambda$ the brackets become $P^2(1-2\lambda q_s)+Q^2(1-s\lambda q_s)$, so the coupling is

$$V=-E_b\lambda\,q_s\left(P^2+\tfrac{s}{2}Q^2\right).$$

The elements needed are $\langle1|q_s|0\rangle=1/\sqrt2$, $\langle0|q^2|2\rangle=1/\sqrt2$ and $\langle0|p^2|2\rangle=-1/\sqrt2$. The last sign comes from $p^2=-\tfrac12(a^\dagger-a)^2$. Summing over the two parts of $|A_1\rangle$ gives $\langle0,0|Q^2|A_1\rangle=1$ and $\langle0,0|P^2|A_1\rangle=-1$. Hence

$$W=\langle1;0,0|V|0;A_1\rangle=-\frac{E_b\lambda}{\sqrt2}\left(-1+\frac s2\right)=\frac{E_b\lambda}{\sqrt2}\left(1-\frac s2\right).$$

For $|E_1\rangle$ the two parts enter with opposite signs and cancel, as they must.

At $s=2$ the coupling vanishes, although symmetry allows it. The bend Hamiltonian is then $\tfrac12E_b(P^2+Q^2)$ times a function of $q_s$, so the number of bend quanta is conserved. This is why the statement says "can mix" and not "must mix".

**Numbers for a Si-H bond**

Rough typical values are $E_s=260$ meV, $E_b=80$ meV and $r_0=0.148$ nm. I take $s=0$. The stretch length scale is $\sqrt{\hbar^2/(mE_s)}=0.01263$ nm, so $\lambda=0.01263/0.148=0.0853$ and

$$W=\frac{80\times0.0853}{\sqrt2}\ \text{meV}=4.83\ \text{meV}\quad(38.9\ \text{cm}^{-1}).$$

The stretch lies $\Delta=E_s-2E_b=100$ meV above the overtone. Write the upper state as $\cos\theta\,|s\rangle+\sin\theta\,|A_1\rangle$, with energy $\epsilon$ measured from the overtone. The two rows of the eigenvalue problem are $\Delta\cos\theta+W\sin\theta=\epsilon\cos\theta$ and $W\cos\theta=\epsilon\sin\theta$. Multiplying the first by $\sin\theta$, the second by $\cos\theta$, and eliminating $\epsilon$ gives

$$\Delta\sin\theta\cos\theta=W(\cos^2\theta-\sin^2\theta)\quad\Rightarrow\quad\tan2\theta=\frac{2W}{\Delta}=0.097 .$$

The overtone weight in the stretch is $\sin^2\theta=0.231\,\%$. Diagonalizing the model in all three coordinates, with the full powers of $1+\lambda q_s$, gives 0.224 %. The mixing is weak because the levels are far apart compared with $W$; this is not a close Fermi resonance.

The model with $s=0$ has full rotational symmetry about the bond, which is more than C3v. A fairer test of the rule adds two threefold terms, $2.0\,(q_x^3-3q_xq_y^2)$ and $1.0\,q_s(q_x^3-3q_xq_y^2)$, and a rotationally symmetric quartic, $0.2\,(q_x^2+q_y^2)^2$, all in meV. These strengths are chosen, not derived for Si-H. Diagonalization then gives 0.337 % of the $A_1$ overtone in the stretch and $3\times10^{-30}$ of the $E$ overtone, which is rounding noise.

**How far apart are A1 and E?**

The smaller this gap, the more easily an imperfect site mixes the two species. At $s=0$, second-order perturbation theory needs $P^2$ in terms of the circular quanta:

$$P^2=N+1-a_+^\dagger a_-^\dagger-a_+a_-,$$

where $N$ counts the bend quanta. The diagonal part is 3 for all three overtone states. Lowering by two quanta gives $-1$ from $A_1$ and zero from $E$. Raising gives $-\sqrt{2\cdot2}=-2$ from $A_1$ and $-\sqrt{3\cdot1}=-\sqrt3$ from $E$. Each step also creates a stretch quantum, with squared amplitude $\tfrac12$. The shifts are

$$\delta_{A_1}=\frac{(E_b\lambda)^2}{2}\left[\frac{1}{E_s-2E_b}\cdot(-1)-\frac{4}{E_s+2E_b}-\frac{9}{E_s}\right],\qquad \delta_E=\frac{(E_b\lambda)^2}{2}\left[-\frac{3}{E_s+2E_b}-\frac{9}{E_s}\right].$$

The term in $\lambda^2q_s^2P^2$ contributes at the same order, but equally to both through the diagonal part of $P^2$. Subtracting,

$$\delta_E-\delta_{A_1}=\frac{(E_b\lambda)^2}{2}\left[\frac1{E_s-2E_b}+\frac1{E_s+2E_b}\right]=\frac{(E_b\lambda)^2E_s}{E_s^2-4E_b^2}=0.289\ \text{meV}.$$

Full diagonalization gives 0.287 meV (2.32 cm$^{-1}$).

A larger effect was dropped when the angles were taken as flat coordinates. On a sphere, the centrifugal term $(l^2-\tfrac14)/\theta^2$ becomes $(l^2-\tfrac14)/\sin^2\theta-\tfrac14$, with $\theta$ now the polar angle. Since $1/\sin^2\theta\approx1/\theta^2+\tfrac13$, the energy changes by $B(l^2-1)/3$, where $B=\hbar^2/(2mr_0^2)=0.947$ meV. The $l=\pm2$ pair therefore rises above $l=0$ by $4B/3\approx1.26$ meV; a numerical solution on the sphere gives 1.28 meV. Adding the two effects gives a gap of about 1.6 meV, for a bend potential harmonic in the angle $\theta$. The value depends on that choice: a potential harmonic in $\sin\theta$ contains the quartic term $-\tfrac{B}{3}Q^4$, which adds about $2B/3\approx0.6$ meV, and any real quartic or cubic bend term shifts the gap further.

**When the site is not perfect**

Suppose the surroundings make the bend 5 % stiffer along $x$ and 5 % softer along $y$. This adds $\tfrac12(0.05)E_b(q_x^2-q_y^2)$ and splits the bend fundamental by 4.00 meV. The value of $q_x^2-q_y^2$ is $+2$ in $|2,0\rangle$ and $-2$ in $|0,2\rangle$, so

$$\langle A_1|\tfrac12(0.05)E_b(q_x^2-q_y^2)|E_1\rangle=2\ \text{meV}\times\tfrac12\,[2-(-2)]=4\ \text{meV}.$$

This exceeds the gap, so the overtone states become nearly $|2,0\rangle$ and $|0,2\rangle$, each about half $A_1$. In the flat model their stretch contents are 0.108 % for the lower and 0.122 % for the upper. The state $|1,1\rangle$ between them has none, because it is odd under the surviving mirror $y\to-y$. If the gap is 1.6 meV instead, the $A_1$ character is shared in the ratio $\tfrac12\left(1\pm1.6/\sqrt{1.6^2+8^2}\right)$, about 60:40. A small asymmetry thus removes the one-state rule in practice, while the total mixing stays small.

**Beside a real interface**

The level energies and bond length above are in the usual range for Si-H. The C3v assumption suits a bond with three equivalent Si back bonds; a disordered oxide nearby breaks it by an amount that varies from site to site, and the 5 % used here is only an illustration. Several other simplifications also move the numbers:

- **Stretch anharmonicity.** If 260 meV is the harmonic quantum of a Morse bond with a rough depth of 3 eV, the fundamental falls to 248.7 meV. With $W$ kept at 4.83 meV, the two-level weight then rises from 0.231 % to 0.293 %. Measured Si-H stretch energies near 260 meV are fundamentals, however; read that way, $\Delta$ stays near 100 meV and this rise does not occur.
- **Stiffness exponent.** The choice $s=0$ is an assumption. Since $W\propto1-s/2$, the weight could be smaller, down to zero at $s=2$, or larger if $s$ is negative. Even a modest $s=0.4$ multiplies the weight by about $0.8^2=0.64$, so the percentages above belong to $s=0$ and are at best an order of magnitude for a real bond.
- **Recoil.** Letting a free Si atom recoil changes the stretch length scale by 1.8 % at fixed $E_s$.
- **Temperature.** At 400 K, 18.7 % of such bonds hold at least one bend quantum. A stretch quantum added to one bend quantum has species $E$, so from there symmetry allows mixing with other $E$ states.
- **The third bend level.** Three bend quanta form $A_1+A_2+E$, and in the harmonic count they lie only 20 meV below the stretch (for $l=\pm3$ the curvature term above narrows this by $3B\approx2.8$ meV, while the stretch-bend shifts widen it by about 1.3 meV, leaving about 18 meV). Their $A_1$ state needs a coupling of just $4.83\times20/100=0.97$ meV to mix as much as the overtone does. With the anharmonic terms chosen above, its weight is 0.994 %, about three times that of the overtone. This figure illustrates what symmetry allows and is not a prediction for Si-H: the two threefold terms reinforce each other here, and with the opposite relative sign they partly cancel and leave less weight than the overtone has. The chosen strengths are also large. A rough Hartree-Fock estimate for a small H-Si(SiH$_3$)$_3$ cluster with fixed Si suggests about 0.3 meV for the cubic term and about 0.01 meV for the mixed term, and with such values the weight of this state falls to a few thousandths of a per cent, far below that of the overtone. A lower stretch fundamental would narrow the gap and favour the mixing, but only if 260 meV is the harmonic quantum and not the measured fundamental.

The last point limits what the exercise says about energy flow out of the stretch. It identifies the allowed partner within the first overtone, but that partner need not be the most important one. Nor is a mixing weight a relaxation rate, which would also require a bath that takes up the energy mismatch. The main computed values are collected in the numerical output below.

## Computed results

```
stretch quantum: 260 meV
bend quantum: 80 meV
bond length: 0.148 nm
bend level v=1: copies of A1, A2, E = 0, 0, 1
bend level v=2: copies of A1, A2, E = 1, 0, 1
bend level v=3: copies of A1, A2, E = 1, 1, 1
characters at v=2 for 1, C3, mirror: 3, 0, 1
stretch length scale: 0.01263 nm
lam: 0.0853
stretch minus two bend quanta: 100 meV
coupling W, formula: 4.83 meV = 38.9 cm^-1
coupling W, full matrix element: 4.94 meV
A1 overtone weight in stretch, two-level: 0.231 %
A1 overtone weight in stretch, full: 0.224 %
E above A1, formula: 0.289 meV
E above A1, full: 0.287 meV = 2.32 cm^-1
General C3v case with threefold terms
  cubic, quartic, mixed terms: 2.0, 0.2, 1.0 meV
  A1 overtone weight in stretch: 0.337 %
  E overtone weight in stretch: 3e-30 (rounding noise)
  third-level A1 (l=3) weight in stretch: 0.994 %
  E overtone to bend fundamental: 4.24 meV
Site with split bends (C3v broken)
  stiffness asymmetry: +-5 %, bend splitting 4.00 meV
  overtone at -4.13 meV: stretch content 0.108 %
  overtone at +0.00 meV: stretch content 0.000 %
  overtone at +3.84 meV: stretch content 0.122 %
Neglected effects
  rotational constant B: 0.947 meV
  sphere curvature, E above A1: 1.28 meV
  Morse bond energy (rough): 3.0 eV
  Morse stretch fundamental: 248.7 meV
  two-level weight with that value: 0.293 %
  free-Si recoil, change of length scale: 1.8 %
  bends thermally excited at 400 K: 18.7 %
  stretch minus three bend quanta: 20 meV
  third-level coupling for equal mixing: 0.97 meV
```
